# Convergence of the Mills iteration and Newton's method for the KKR-CPA: test program

```python
# Mills iteration for the KKR-CPA coherent medium, versus Newton-Raphson. Rydberg units.
# m = inverse t-matrix, G_k structure constants, tau_k=(m-G_k)^-1, tau=<tau_k>,
# Omega=m-tau^-1, X_a=(1-D_a tau)^-1 D_a, D_a=m-m_a, X_c=sum c_a X_a; CPA: X_c=0.
# Mills map M(m)=m-(1+X_c tau)^-1 X_c. Under test: M commutes with the map phi to the
# hard-sphere representation, keeps Im m>0 there, contracts
# d=|Gam^-1/2 (m-m') Gam'^-1/2| (Gam=Im m), has linearisation L=w chi, Jacobian of X_c
# is 1-L at the solution, 1-|L| ~ sqrt(eta) at a band edge; Newton may leave Im m>0.
# Models: 1D two-channel muffin-tin chain; scalar semi-elliptic band.
import cmath
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq

inv, nrm, I2 = np.linalg.inv, (lambda x: np.linalg.norm(x, 2)), np.eye(2)
RY = physical_constants['Rydberg constant times hc in eV'][0]
a, s, c = 3.0, 1.2, np.array([0.4, 0.6])
POT = [(-1.0, -0.6), (0.4, 0.2)]          # (left half, right half) of the sphere
def dag(x): return np.conj(np.swapaxes(x, -1, -2))
def im(x): return (x - dag(x)) / 2j
def lo(x): return np.linalg.eigvalsh(x).min()
def isq(x):
    w, u = np.linalg.eigh(x)
    return (u / np.sqrt(w)) @ dag(u)
def dist(x, y): return nrm(isq(im(x)) @ (x - y) @ isq(im(y)))
def avg(x): return np.einsum('a,aij->ij', c, x)
def sup(A, B): return np.einsum('...ij,...lm->...imjl', A, B).reshape(A.shape[:-2] + (4, 4))
def rho(x): return np.abs(np.linalg.eigvals(x)).max()
def show(t, x): print(t, ' '.join(f'{v.real:.5f}{v.imag:+.5f}i' for v in (x[0, 0], x[0, 1], x[1, 1])))

class Chain:
    def __init__(o, z, nk=400):
        kap = o.kap = np.sqrt(z + 0j)
        co, si = np.cos(kap * s), np.sin(kap * s)
        o.J = np.array([[co, si], [co, -si]])
        o.Jp = kap * np.array([[-si, co], [-si, -co]])
        o.H = np.exp(1j * kap * s) / (2j * kap) * np.array([[1, -1j], [1, 1j]])
        o.Hp = 1j * kap * o.H
        mh = []
        for vl, vr in POT:
            T = np.eye(2, dtype=complex)
            for v in (vl, vr):
                q = np.sqrt(z - v + 0j)
                T = np.array([[np.cos(q*s), np.sin(q*s)/q], [-q*np.sin(q*s), np.cos(q*s)]]) @ T
            mh.append(-np.array([[T[1, 1], -1], [-1, T[0, 0]]]) / T[0, 1])
        o.mh = np.array(mh)
        o.mf = o.unphi(o.mh)
        e = np.exp(1j * (2 * np.pi * (np.arange(nk) + 0.5) / nk - np.pi))
        u = np.exp(1j * kap * a)
        sp, sm = (u / e) / (1 - u / e), u * e / (1 - u * e)
        o.Gf = np.moveaxis(np.array([[sp+sm, -1j*(sp-sm)], [1j*(sp-sm), sp+sm]]), 2, 0) / (2j*kap)
        b = a - 2 * s
        cb = np.cos(kap * b) * np.ones(nk)
        o.Gh = -kap / np.sin(kap*b) * np.moveaxis(np.array([[-cb, e], [1/e, -cb]]), 2, 0)
        o.ata = inv(avg(inv(o.mf)))
        o.F, o.S = (o.mf, o.Gf), (o.mh, o.Gh)
    def phi(o, y): return -(o.Jp @ y + o.Hp) @ inv(o.J @ y + o.H)
    def unphi(o, y): return -inv(o.Jp + y @ o.J) @ (o.Hp + y @ o.H)

def embed(m, ms, G):
    tk = inv(m - G); tau = tk.mean(0); D = m - ms
    return tk, tau, inv(I2 - D @ tau) @ D
def Xc(m, ms, G): return avg(embed(m, ms, G)[2])
def mills(m, ms, G):
    tk, tau, X = embed(m, ms, G)
    return m - inv(I2 + avg(X) @ tau) @ avg(X)
def wchi(m, ms, G):
    tk, tau, X = embed(m, ms, G)
    return avg(sup(X, X)) @ (sup(tk, tk).mean(0) - sup(tau, tau))
def jac(m, ms, G):
    tk, tau, X = embed(m, ms, G)
    return np.eye(4) + sup(avg(X) @ tau, I2) + sup(I2, tau @ avg(X)) - wchi(m, ms, G)
def newton(m, ms, G):
    return m - np.linalg.solve(jac(m, ms, G), Xc(m, ms, G).ravel()).reshape(2, 2)
def fd(f, m, h=1e-5):
    return np.array([(f(m + h*e.reshape(2, 2)) - f(m - h*e.reshape(2, 2))).ravel() / (2*h)
                     for e in np.eye(4)]).T
def solve(o, tol=1e-11):
    m = o.phi(o.ata)
    for n in range(1, 5000):
        assert lo(im(m)) > 0
        new = mills(m, *o.S)
        if nrm(new - m) < tol * (1 + nrm(m)): return new, n
        m = new
    raise AssertionError('Mills not converged')
def hybrid(o):
    m = o.phi(o.ata)
    for n in range(2000):
        nxt = mills(m, *o.S); r = dist(m, nxt)
        if r < 1e-10: return nxt, n
        t = o.phi(newton(o.unphi(m), *o.F))
        ok = np.isfinite(t).all() and lo(im(t)) > 0 and dist(t, mills(t, *o.S)) <= 0.5 * r
        m = t if ok else nxt
    raise AssertionError('hybrid not converged')
def parts(m, ms, G):
    tk = inv(m - G); tau = tk.mean(0); ti = inv(tau); Om = m - ti
    ta = inv(ms - Om); tb = avg(ta); bi = inv(tb); da, dk, gam = ta - tb, tk - tau, -im(G)
    P, R = bi @ da @ ti, ti @ da @ bi
    Q = bi @ avg(ta @ im(ms) @ dag(ta)) @ dag(bi) + avg(P @ (tk @ gam @ dag(tk)).mean(0) @ dag(P))
    Qp = dag(bi) @ avg(dag(ta) @ im(ms) @ ta) @ bi + avg(dag(R) @ (dag(tk) @ gam @ tk).mean(0) @ R)
    new = Om + bi; W = isq(im(new))
    return P[:, None] @ dk, dk @ R[:, None], Q, Qp, new, lo(W @ Q @ W), lo(W @ Qp @ W)

z0 = 0.5 + 0.01j
o = Chain(z0)
print(f'a={a} bohr, s={s} bohr, c_A={c[0]}, c_B={c[1]}, V_A={POT[0]} Ry, V_B={POT[1]} Ry, nk=400')
print(f'z = {z0.real}+{z0.imag}i Ry = {z0.real*RY:.4f}+{z0.imag*RY:.4f}i eV; matrices: 11 12 22')
# t-matrix from Lippmann-Schwinger quadrature with Richardson extrapolation
def t_ls(pot, N):
    h = 2 * s / N; x = -s + h * (np.arange(N) + 0.5); V = np.where(x < 0, pot[0], pot[1])
    K = np.exp(1j * o.kap * abs(x[:, None] - x)) / (2j * o.kap) * V * h
    j = np.array([np.cos(o.kap * x), np.sin(o.kap * x)])
    return (j * V * h) @ np.linalg.solve(np.eye(N) - K, j.T)
for i in range(2):
    assert nrm((4 * t_ls(POT[i], 600) - t_ls(POT[i], 300)) / 3 - inv(o.mf[i])) < 1e-6
assert abs(o.phi(o.Gf) - o.Gh).max() < 1e-9      # lattice sum versus interstitial slope matrix
# CPA condition by real-space inversion of a 301-site chain
r = Chain(0.5 + 0.1j); mc = r.unphi(solve(r)[0]); N = 301; idx = np.arange(N)
Rm = a * (idx[:, None] - idx); sg = np.sign(Rm)
g = np.exp(1j * r.kap * abs(Rm)) / (2j * r.kap) * (sg != 0)
def central(msite):
    M = np.zeros((N, 2, N, 2), complex)
    M[:, 0, :, 0] = -g; M[:, 1, :, 1] = -g; M[:, 0, :, 1] = 1j*sg*g; M[:, 1, :, 0] = -1j*sg*g
    M[idx, :, idx, :] += mc; M[150, :, 150, :] += msite - mc
    return np.linalg.solve(M.reshape(2*N, 2*N), np.eye(2*N)[:, 300:302])[300:302]
t0, tA, tB = central(mc), central(r.mf[0]), central(r.mf[1])
tk, tau, X = embed(mc, *r.F)
assert nrm(t0 - tau) < 1e-8 and nrm(tA - tau - tau @ X[0] @ tau) < 1e-8
res = nrm(c[0]*tA + c[1]*tB - t0); assert res < 1e-8
print(f'real-space CPA residual at 0.5+0.1i Ry: {res:.1e} 1/bohr')
# three forms of the update, covariance, Jacobian
m0 = o.ata; tk, tau, X = embed(m0, *o.F); m1 = mills(m0, *o.F)
assert nrm(m1 - (m0 - avg(X) @ inv(I2 + tau @ avg(X)))) < 1e-10
assert nrm(m1 - o.unphi(parts(o.phi(m0), *o.S)[4])) < 1e-9
cm = nrm(o.phi(m1) - mills(o.phi(m0), *o.S))
cn = nrm(o.phi(newton(m0, *o.F)) - newton(o.phi(m0), *o.S))
assert cm < 1e-10 and cn > 1e-4
assert nrm(fd(lambda y: Xc(y, *o.F), m0) - jac(m0, *o.F)) < 1e-6 * (1 + nrm(jac(m0, *o.F)))
mh, nm = solve(o, 1e-13); mh = newton(newton(mh, *o.S), *o.S); mf = o.unphi(mh)
assert nrm(solve(Chain(z0, 800))[0] - mh) < 1e-8
L, Lf = wchi(mh, *o.S), wchi(mf, *o.F)
assert nrm(fd(lambda y: mills(y, *o.S), mh) - L) < 1e-6 * (1 + nrm(L))
assert nrm(fd(lambda y: Xc(y, *o.S), mh) - (np.eye(4) - L)) < 1e-6 * (1 + nrm(L))
assert abs(np.trace(L) - np.trace(Lf)) < 1e-8 and abs(np.trace(L @ L) - np.trace(Lf @ Lf)) < 1e-8
ev = np.linalg.eigvals(L); ev = ev[np.argsort(-abs(ev))]
tauh = embed(mh, *o.S)[1]; Om = mh - inv(tauh)
assert abs(Om[0, 1]) < 1e-8 and abs(ev[2]) < 1e-6 and lo(-im(tauh)) > 0
dirn = np.array([[1, 0.3j], [-0.5, 0.7 + 0.2j]]); y = mh + 1e-6 * dirn
for _ in range(5): y = mills(y, *o.S)
pred = np.linalg.matrix_power(L, 5) @ (1e-6 * dirn).ravel()
assert np.linalg.norm((y - mh).ravel() - pred) < 1e-3 * np.linalg.norm(pred) + 1e-11
oN, oM = [nrm(f(mf + 1e-4*dirn, *o.F) - mf) / nrm(f(mf + 5e-5*dirn, *o.F) - mf) for f in (newton, mills)]
assert abs(oN - 4) < 0.2 and abs(oM - 2) < 0.1
for t, x in (('m_A (bohr):', o.mf[0]), ('m_B (bohr):', o.mf[1]), ('m_ATA (bohr):', m0),
             ('m after 1 Mills step (bohr):', m1), ('m_c (bohr):', mf),
             ('-D_A (1/bohr):', o.mh[0]), ('-D_B (1/bohr):', o.mh[1]),
             ('phi(m_c) (1/bohr):', mh), ('hard-sphere tau_c (bohr):', tauh),
             ('hard-sphere Omega (1/bohr):', Om)): show(t, x)
print('eigenvalues of Im phi(m_c) (1/bohr): %.5f %.5f' % tuple(np.linalg.eigvalsh(im(mh))))
ld = -tauh.diagonal().imag / np.pi
print(f'LDOS per spin at +s,-s: {ld[0]:.5f} {ld[1]:.5f} /(Ry bohr) = {ld[0]/RY:.5f} {ld[1]/RY:.5f} /(eV bohr)')
print(f'covariance defect of first step (1/bohr): Mills {cm:.1e}, Newton {cn:.3e}')
print(f'error ratio on halving the start error: Mills {oM:.4f}, Newton {oN:.4f}')
errs, y = [], m0
while nrm(y - mf) > 1e-11 and len(errs) < 2000: errs.append(nrm(y - mf)); y = mills(y, *o.F)
en, y = [], m0
for _ in range(7): en.append(nrm(y - mf)); y = newton(y, *o.F)
print('Mills errors n=0..6 (bohr):', ' '.join(f'{e:.2e}' for e in errs[:7]))
print('Newton errors n=0..6 (bohr):', ' '.join(f'{e:.2e}' for e in en))
rate = (errs[-1] / errs[5]) ** (1 / (len(errs) - 6))
print(f'eigenvalues of L: {ev[0]:.5f} {ev[1]:.5f}; rho={abs(ev[0]):.5f}; mean observed rate {rate:.4f}')
# global identities and contraction on random pairs with Im m > 0
eta = min(lo(im(x)) for x in o.mh); mb = avg(o.mh); V = max(nrm(x - mb) for x in o.mh)
q0 = eta / (nrm(im(mb)) + V**2 / eta)
rng = np.random.default_rng(1); worst = 0
def rand():
    h, b = rng.normal(size=(2, 2, 2)) + 1j * rng.normal(size=(2, 2, 2))
    return 1.5 * (h + dag(h)) + 1j * 10**rng.uniform(-2, 2) * (b @ dag(b) + 0.05 * I2)
for _ in range(40):
    x, y = rand(), rand(); A, _b, Q, _q, nx, q, _r = parts(x, *o.S); _a, B, _q, Qp, ny, _r, qp = parts(y, *o.S)
    Mx, My = mills(x, *o.S), mills(y, *o.S); tol = 1e-8 * (1 + nrm(x) + nrm(y) + nrm(Mx) + nrm(My))
    assert nrm(Mx - nx) < tol and nrm(Mx - My - avg((A @ (x - y) @ B).mean(1))) < tol
    assert nrm(im(Mx) - Q - avg((A @ im(x) @ dag(A)).mean(1))) < tol
    assert nrm(im(My) - Qp - avg((dag(B) @ im(y) @ B).mean(1))) < tol
    assert lo(Q) >= eta * (1 - 1e-8) and nrm(Mx - mb) <= V**2 / eta
    ratio = dist(Mx, My) / dist(x, y); worst = max(worst, ratio)
    assert ratio <= np.sqrt((1 - q) * (1 - qp)) * (1 + 1e-8) and min(q, qp) >= q0
q, qp = parts(mh, *o.S)[5:]; assert rate < np.sqrt((1 - q) * (1 - qp))
print(f'eta_min={eta:.5f} 1/bohr, V={V:.4f} 1/bohr, |Im mbar|={nrm(im(mb)):.4f} 1/bohr, q0={q0:.3e}')
print(f'at solution q={q:.5f}, q\'={qp:.5f}; largest d ratio in 40 random pairs {worst:.4f}')
# approach to the real axis inside the band
print('E=0.5 Ry: eta(Ry) rho(L) 1-rho(Lhat) 1-bound Mills-steps hybrid-steps')
tab = []
for e in (1e-1, 1e-2, 1e-3, 1e-4):
    p = Chain(0.5 + 1j * e); m, n = solve(p); A, B, Q, Qp, nw, q, qp = parts(m, *p.S)
    rl, rh, bd = rho(wchi(m, *p.S)), rho(avg(sup(A, dag(A)).mean(1))), np.sqrt((1-q)*(1-qp))
    assert rl <= bd and rh <= 1 - q + 1e-9
    tab.append((rl, 1 - rh))
    print(f'  {e:.0e} {rl:.5f} {1-rh:.4e} {1-bd:.4e} {n} {hybrid(p)[1]}')
assert abs(tab[2][1] / tab[3][1] - 10) < 0.5 and abs(tab[2][0] - tab[3][0]) < 0.02
assert 1 - tab[3][0] > 10 * tab[3][1]
# mean-value property: mean over a circle equals the centre value (necessary for
# holomorphy, not sufficient: any harmonic function has it)
zc = 0.5 + 0.05j
ring = np.mean([solve(Chain(zc + 0.02*np.exp(2j*np.pi*j/32), 200), 1e-12)[0] for j in range(32)], 0)
cau = nrm(ring - solve(Chain(zc, 200), 1e-12)[0]); assert cau < 1e-8
print(f'Cauchy mean-value defect, centre 0.5+0.05i Ry, radius 0.02 Ry: {cau:.1e} 1/bohr')
# energy scan
Es = np.linspace(-0.6, 1.5, 36); left = good = bad = nmax = hmax = 0; free = np.inf
for E in Es:
    p = Chain(E + 0.01j, 200)
    assert lo(im(p.mh)) > 0 and lo(-im(p.Gh)) > 0 and lo(-im(p.phi(0 * I2))) > 0
    free = min(free, lo(im(p.mf[:, None] - p.Gf)))
    m, n = solve(p); h, nh = hybrid(p); nmax, hmax = max(nmax, n), max(hmax, nh)
    assert nrm(h - m) < 1e-7 * (1 + nrm(m))
    y, out, conv = p.ata, False, False
    try:
        for _ in range(40):
            nw = newton(y, *p.F)
            if not np.isfinite(nw).all() or abs(nw).max() > 1e10: break
            out = out or lo(im(p.phi(nw))) <= 0
            conv = nrm(nw - y) < 1e-9 * (1 + nrm(y)); y = nw
            if conv: break
    except np.linalg.LinAlgError:
        conv = False
    left += out
    if conv and nrm(p.phi(y) - m) < 1e-6 * (1 + nrm(m)): good += 1
    elif conv and nrm(Xc(y, *p.F)) < 1e-6:
        bad += 1; assert lo(im(p.phi(y))) <= 0      # uniqueness inside the domain
print(f'scan {len(Es)} energies -0.6..1.5 Ry, eta=0.01 Ry, nk=200: max steps Mills {nmax}, hybrid {hmax}')
print(f'  Newton from ATA: left domain {left}, physical {good}, unphysical {bad}, other {len(Es)-good-bad}')
print(f'  min eigenvalue of Im(m_a-G_k), free representation: {free:.4f} bohr')
# scalar semi-elliptic model, half-width 1 Ry, levels +-dl, c=1/2; m=z-Sigma in Ry
dl = 0.75
def sc(m, z, sq=np.sqrt):
    t = 2 / (m + sq(m - 1) * sq(m + 1)); D1, D2 = m - z + dl, m - z - dl
    return t, D1 / (1 - D1 * t), D2 / (1 - D2 * t)
def smills(m, z, sq=np.sqrt):
    t, x1, x2 = sc(m, z, sq); x = (x1 + x2) / 2
    return m - x / (1 + x * t)
def snewton(m, z):
    t, x1, x2 = sc(m, z); tp = -t*t / (1 - t*t/4)
    return m - (x1 + x2) / ((1 + x1*t)**2 + (1 + x2*t)**2 + tp * (x1*x1 + x2*x2))
mt = 0.3 - 0.4j
f = lambda e: 2 / np.pi * np.sqrt(1 - e*e) / (mt - e)
assert abs(quad(lambda e: f(e).real, -1, 1)[0] + 1j*quad(lambda e: f(e).imag, -1, 1)[0] - sc(mt, 0)[0]) < 1e-7
z = 1e-6j; sx = lambda m: sum(sc(m, z)[1:]) / 2
n1 = z - sx(z) * 2e-5 / (sx(z + 1e-5) - sx(z - 1e-5)); s1 = smills(z, z)
assert abs(n1 - 2j*dl**2*(1 + 4*dl**2) / ((1 - 4*dl**2)*(1 + 2*dl**2))) < 1e-4 and n1.imag < 0
assert abs(s1 - 2j*dl**2) < 1e-4 and abs(snewton(z, z) - n1) < 1e-6
print(f'scalar: delta={dl} Ry; first step at z=1e-6i Ry: Im m Mills {s1.imag:.4f}, Newton {n1.imag:.4f} Ry')
zs = np.linspace(-1.6, 1.6, 161) + 1e-3j; m = zs.copy(); y = zs.copy(); out = np.zeros(161, bool)
for _ in range(2000):
    m = smills(m, zs); assert (m.imag > 0).all()
assert (abs(smills(m, zs) - m) < 1e-8 * (1 + abs(m))).all()
for zz, t in zip(zs, sc(m, zs)[0]):
    rts = np.roots([1/16, -zz/2, zz*zz - dl**2 + 0.25, -zz])
    assert abs(rts - t).min() < 1e-7 and t.imag < 0
with np.errstate(all='ignore'):
    for _ in range(100): y = snewton(y, zs); out |= y.imag <= 0
    t, x1, x2 = sc(y, zs)
    conv = (abs(snewton(y, zs) - y) < 1e-8 * (1 + abs(y))) & (abs(x1 + x2) < 1e-6 * (1 + abs(x1)))
    phys = conv & (abs(y - m) < 1e-6 * (1 + abs(m)))
assert out.any() and (y[conv & ~phys].imag < 0).all()
print(f'  161 energies, eta=1e-3 Ry, Newton: left domain {out.sum()}, physical {phys.sum()}, '
      f'unphysical {(conv & ~phys).sum()}, other {(~conv).sum()}')
i = 125; y = np.conj(m[i])
for _ in range(500): y = smills(y, zs[i])
assert y.imag < 0 and abs(smills(y, zs[i]) - y) < 1e-10
print(f'  E={zs[i].real:.2f} Ry: physical m={m[i]:.5f} Ry; Mills from its conjugate gives {y:.5f} Ry')
u0 = brentq(lambda u: 1 - (u*u + dl**2) / (u*u - dl**2)**2 / 4, dl + 1e-3, 3, xtol=1e-15)
g0 = u0 / (u0**2 - dl**2); E0 = u0 + g0 / 4; z2 = u0 * (u0**2 + 3*dl**2) / (u0**2 - dl**2)**3 / 2
coef = 4 * np.sqrt(z2) / (4 - g0**2)
print(f'  upper edge: u0={u0:.5f} Ry, g0={g0:.5f} 1/Ry, E0={E0:.5f} Ry, z"={z2:.4f} 1/Ry, coef={coef:.4f} Ry^-1/2')
for e, tol in ((1e-5, 0.03), (1e-7, 0.01)):
    z = complex(E0, e); y = z; n = 0; d = 1.0
    while d > 1e-9:
        nw = smills(y, z, cmath.sqrt); d = abs(nw - y); y = nw; n += 1
        assert n < 200000 and y.imag > 0
    for _ in range(50): nw = smills(y, z, cmath.sqrt); d2 = abs(nw - y); y = nw
    meas = 1 - (d2 / d) ** (1 / 50)
    assert abs(meas / (coef * np.sqrt(e)) - 1) < tol
    print(f'  eta={e:.0e} Ry: 1-rate measured {meas:.4e}, edge law {coef*np.sqrt(e):.4e}, steps {n}')
print('done: every assertion held')
```

Output:

```
a=3.0 bohr, s=1.2 bohr, c_A=0.4, c_B=0.6, V_A=(-1.0, -0.6) Ry, V_B=(0.4, 0.2) Ry, nk=400
z = 0.5+0.01i Ry = 6.8028+0.1361i eV; matrices: 11 12 22
real-space CPA residual at 0.5+0.1i Ry: 1.5e-12 1/bohr
m_A (bohr): -1.05600+0.70418i -0.24217+0.00209i -1.76295+0.73186i
m_B (bohr): 1.49278+0.71497i 1.05053-0.00799i 8.06451+0.56189i
m_ATA (bohr): 0.39216+2.67847i -1.02494+0.57143i -5.57744+3.92820i
m after 1 Mills step (bohr): 0.93186+2.30065i -1.01915+0.42992i -4.97132+3.06689i
m_c (bohr): 1.09094+2.46940i -0.96757+0.43715i -4.67142+3.22885i
-D_A (1/bohr): 2.28414+0.08008i 2.92952+0.08417i 3.14798+0.10012i
-D_B (1/bohr): -0.17492+0.00985i 0.50927+0.00531i -0.30801+0.00912i
phi(m_c) (1/bohr): 0.03949+0.13880i 0.48012+0.10650i -0.06806+0.22276i
hard-sphere tau_c (bohr): -0.19001-1.01373i 0.74688+0.02528i -0.13429-0.94908i
hard-sphere Omega (1/bohr): 0.06717-0.49139i 0.00000+0.00000i -0.06862-0.45598i
eigenvalues of Im phi(m_c) (1/bohr): 0.06630 0.29525
LDOS per spin at +s,-s: 0.32268 0.30210 /(Ry bohr) = 0.02372 0.02220 /(eV bohr)
covariance defect of first step (1/bohr): Mills 5.3e-16, Newton 3.195e-02
error ratio on halving the start error: Mills 2.0000, Newton 4.0000
Mills errors n=0..6 (bohr): 1.18e+00 3.58e-01 1.16e-01 3.64e-02 1.13e-02 3.49e-03 1.08e-03
Newton errors n=0..6 (bohr): 1.18e+00 1.53e-01 9.59e-03 3.26e-05 3.89e-10 1.10e-14 1.15e-14
eigenvalues of L: 0.08277+0.29348j 0.12722+0.24658j; rho=0.30493; mean observed rate 0.3036
eta_min=0.00416 1/bohr, V=3.2586 1/bohr, |Im mbar|=0.0788 1/bohr, q0=1.627e-06
at solution q=0.08848, q'=0.08848; largest d ratio in 40 random pairs 0.4969
E=0.5 Ry: eta(Ry) rho(L) 1-rho(Lhat) 1-bound Mills-steps hybrid-steps
  1e-01 0.25379 5.7170e-01 5.1981e-01 18 4
  1e-02 0.30493 1.0701e-01 8.8480e-02 21 5
  1e-03 0.30871 1.1712e-02 9.5023e-03 21 5
  1e-04 0.30907 1.1824e-03 9.5731e-04 21 5
Cauchy mean-value defect, centre 0.5+0.05i Ry, radius 0.02 Ry: 3.0e-13 1/bohr
scan 36 energies -0.6..1.5 Ry, eta=0.01 Ry, nk=200: max steps Mills 196, hybrid 8
  Newton from ATA: left domain 3, physical 34, unphysical 1, other 1
  min eigenvalue of Im(m_a-G_k), free representation: -365.6601 bohr
scalar: delta=0.75 Ry; first step at z=1e-6i Ry: Im m Mills 1.1250, Newton -1.3765 Ry
  161 energies, eta=1e-3 Ry, Newton: left domain 117, physical 74, unphysical 78, other 9
  E=0.90 Ry: physical m=0.30993+0.27177j Ry; Mills from its conjugate gives 0.30928-0.26932j Ry
  upper edge: u0=1.11012 Ry, g0=1.65723 1/Ry, E0=1.52443 Ry, z"=5.3919 1/Ry, coef=7.4094 Ry^-1/2
  eta=1e-05 Ry: 1-rate measured 2.3154e-02, edge law 2.3430e-02, steps 472
  eta=1e-07 Ry: 1-rate measured 2.3488e-03, edge law 2.3430e-03, steps 2724
done: every assertion held
```
